# Specularity of a rough copper surface at normal and grazing incidence: test program

```python
"""
Result under test: specularity of a rough metal surface with independent
Gaussian heights,
    p(theta) = exp(-4 kF^2 s^2 cos(theta)^2),
and its values for copper with s = 0.1 nm: p(0) < 0.001, p(80 deg) near 0.8.
Symbols: kF Fermi wavenumber (1/nm), s rms height (nm), theta angle from the
surface normal, kz = kF cos(theta). The metal fills z > height; the incoming
wave is exp(-i kz z) and the reflected wave is r exp(+i kz z).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import j0

bohr_nm = const.physical_constants["Bohr radius"][0] * 1e9
hartree_eV = const.physical_constants["Hartree energy in eV"][0]
boltzmann_eV = const.k / const.e

# Rough inputs for copper and its surface
lattice_nm = 0.36
work_function_eV = 4.5
temperature_K = 300.0
rms_nm = 0.1
film_nm = 10.0
grazing = np.radians(80.0)

kF = (12 * np.pi**2) ** (1 / 3) / lattice_nm
wavelength = 2 * np.pi / kF
fermi_eV = hartree_eV * (kF * bohr_nm) ** 2 / 2


def soffer(theta, k=kF, s=rms_nm):
    return np.exp(-4 * (k * s * np.cos(theta)) ** 2)


# Fermi wavenumber: count plane-wave states in a periodic box of copper cells
cells = 40
radius = kF * cells * lattice_nm / (2 * np.pi)
m = np.arange(-int(radius) - 1, int(radius) + 2)
m2 = m**2
inside = (m2[:, None, None] + m2[None, :, None] + m2[None, None, :]) <= radius**2
electron_ratio = 2 * inside.sum() / (4 * cells**3)
assert abs(electron_ratio - 1) < 0.01  # discrete counting error at the sphere


# Coherent reflection: match the wave at a finite barrier, average over heights
nodes, weights = np.polynomial.hermite.hermgauss(60)
barrier_k2 = 2 * (fermi_eV + work_function_eV) / hartree_eV / bohr_nm**2


def reflection(kz, height):
    kappa = np.sqrt(barrier_k2 - kz**2)
    up, down = np.exp(1j * kz * height), np.exp(-1j * kz * height)
    matrix = np.array([[up, -1], [1j * kz * up, -kappa]])
    return np.linalg.solve(matrix, np.array([-down, 1j * kz * down]))[0]


def coherent_fraction(theta, s=rms_nm):
    kz = kF * np.cos(theta)
    r = np.array([reflection(kz, np.sqrt(2) * s * t) for t in nodes])
    return abs(np.sum(weights * r) / np.sqrt(np.pi)) ** 2


for degrees in (0, 30, 60, 80, 89):
    angle = np.radians(degrees)
    assert abs(coherent_fraction(angle) / soffer(angle) - 1) < 1e-7

# Random phase screens: power in the specular order and in the other orders
rng = np.random.default_rng(7)
patches, batches, batch_size = 4096, 10, 100
screen_specular = {}
for degrees, tolerance in ((0, 1e-4), (80, 1e-3)):  # above five sampling sigmas
    angle = np.radians(degrees)
    power = np.zeros(patches)
    for _ in range(batches):
        heights = rng.normal(0, rms_nm, (batch_size, patches))
        field = np.exp(-2j * kF * np.cos(angle) * heights)
        power += np.sum(abs(np.fft.fft(field, axis=1) / patches) ** 2, axis=0)
    power /= batches * batch_size
    p = soffer(angle)
    screen_specular[degrees] = power[0]
    assert abs(power[0] - (p + (1 - p) / patches)) < tolerance
    for band in np.array_split(power[1:], 4):
        assert abs(band.sum() / ((1 - p) / 4) - 1) < 0.01

# The two claims, and the inverted forms found from the matched waves
p_normal, p_grazing = soffer(0.0), soffer(grazing)
exponent = 4 * (kF * rms_nm) ** 2
assert coherent_fraction(0.0) < 0.001
assert abs(coherent_fraction(grazing) - 0.8) < 0.01
critical_rms = np.sqrt(np.log(1000)) / (2 * kF)
found_rms = brentq(lambda s: coherent_fraction(0.0, s) - 0.001, 0.05, 0.15)
assert abs(found_rms - critical_rms) < 1e-7
half_angle = np.arccos(np.sqrt(np.log(2) / exponent))
found_angle = brentq(lambda t: coherent_fraction(t) - 0.5, 0.5, 1.5)
assert abs(found_angle - half_angle) < 1e-7
flux_mean = (1 - np.exp(-exponent)) / exponent
flux_quad = quad(lambda t: 2 * np.sin(t) * np.cos(t) * soffer(t), 0, np.pi / 2)[0]
assert abs(flux_mean - flux_quad) < 1e-9


# Other height distributions with the same rms height
def two_level(theta):
    kz = kF * np.cos(theta)
    return abs(np.mean(np.exp(-2j * kz * np.array([-rms_nm, rms_nm])))) ** 2


def uniform(theta):
    kz, half = kF * np.cos(theta), np.sqrt(3) * rms_nm
    return (quad(lambda h: np.cos(2 * kz * h), -half, half)[0] / (2 * half)) ** 2


assert two_level(0.0) > 0.5 and uniform(0.0) > 0.01
assert abs(two_level(grazing) - p_grazing) < 0.02
assert abs(uniform(grazing) - p_grazing) < 0.02


# Hard sinusoidal wall, diffracted orders -15 to 15; slopes here are gentle enough
# for an expansion in outgoing waves
amplitude = np.sqrt(2) * rms_nm


def sinusoidal_wall(theta, period):
    g = 2 * np.pi / period
    orders = np.arange(-15, 16)
    kz_orders = np.sqrt(kF**2 - (kF * np.sin(theta) + orders * g) ** 2 + 0j)
    kz = kF * np.cos(theta)
    x = np.arange(256) * period / 256
    wall = amplitude * np.cos(g * x)
    basis = np.exp(1j * (np.outer(x, orders * g) + np.outer(wall, kz_orders)))
    r = np.linalg.lstsq(basis, -np.exp(-1j * kz * wall), rcond=None)[0]
    flux = abs(r) ** 2 * kz_orders.real / kz
    assert abs(flux.sum() - 1) < 1e-5
    return flux[15]


periods = (200.0, 20.0, 4.0)
wall_normal = [sinusoidal_wall(0.0, period) for period in periods]
wall_grazing = [sinusoidal_wall(grazing, period) for period in periods]
local_normal = j0(2 * kF * amplitude) ** 2
local_grazing = j0(2 * kF * np.cos(grazing) * amplitude) ** 2
assert abs(wall_normal[0] - local_normal) < 2e-3  # finite-period correction
assert abs(wall_grazing[0] - local_grazing) < 2e-3
assert abs(wall_grazing[2] - local_grazing) > 0.02

# Fermi radius, film quantization, thermal smearing
p_small_k, p_large_k = soffer(0.0, 0.95 * kF), soffer(0.0, 1.05 * kF)
assert p_small_k > 0.001 > p_large_k
g_small_k, g_large_k = soffer(grazing, 0.95 * kF), soffer(grazing, 1.05 * kF)
mode_step = np.pi / film_nm
kz_grazing = kF * np.cos(grazing)
film_high = np.exp(-4 * (rms_nm * (kz_grazing - mode_step / 2)) ** 2)
film_low = np.exp(-4 * (rms_nm * (kz_grazing + mode_step / 2)) ** 2)
thermal_eV = boltzmann_eV * temperature_K
slope = exponent * thermal_eV / fermi_eV
thermal_ratio = quad(lambda e: np.exp(-slope * e) / (4 * np.cosh(e / 2) ** 2),
                     -35, 35, points=[0])[0]
assert abs(thermal_ratio - 1) < 0.01

print(f"input lattice constant (rough): {lattice_nm:.2f} nm")
print(f"input work function (rough): {work_function_eV:.1f} eV")
print(f"input temperature: {temperature_K:.0f} K")
print(f"input rms roughness: {rms_nm:.2f} nm")
print(f"Fermi wavenumber: {kF:.2f} 1/nm")
print(f"Fermi wavelength: {wavelength:.3f} nm")
print(f"Fermi energy: {fermi_eV:.2f} eV")
print(f"counted electrons / required electrons: {electron_ratio:.4f}")
print(f"normal wavenumber at 80 deg: {kz_grazing:.3f} 1/nm")
print(f"cos^2(80 deg): {np.cos(grazing)**2:.5f}")
print(f"exponent at 0 deg: {exponent:.3f}")
print(f"exponent at 80 deg: {exponent*np.cos(grazing)**2:.4f}")
print(f"specularity at 0 deg: {p_normal:.3e}")
for degrees in (30, 60, 70):
    print(f"specularity at {degrees} deg: {soffer(np.radians(degrees)):.4f}")
print(f"specularity at 80 deg: {p_grazing:.4f}")
print(f"matched-wave average at 0 deg: {coherent_fraction(0.0):.3e}")
print(f"matched-wave average at 80 deg: {coherent_fraction(grazing):.4f}")
print(f"patches per random screen: {patches}")
for degrees in (0, 80):
    expected = soffer(np.radians(degrees))
    expected += (1 - expected) / patches
    print(f"screen specular power at {degrees} deg, sampled: "
          f"{screen_specular[degrees]:.3e}, expected: {expected:.3e}")
print(f"rms roughness for p(0) = 0.001: {critical_rms:.4f} nm"
      f" = {10*critical_rms:.3f} angstrom")
print(f"angle where p = 1/2: {np.degrees(half_angle):.1f} deg")
print(f"flux-weighted mean specularity: {flux_mean:.4f}")
print(f"two-level heights, p at 0 deg: {two_level(0.0):.3f}")
print(f"two-level heights, p at 80 deg: {two_level(grazing):.3f}")
print(f"uniform heights, p at 0 deg: {uniform(0.0):.4f}")
print(f"uniform heights, p at 80 deg: {uniform(grazing):.3f}")
print(f"sinusoidal wall amplitude: {amplitude:.4f} nm")
print(f"sinusoidal wall, local phase, p at 0 deg: {local_normal:.4f}")
print(f"sinusoidal wall, local phase, p at 80 deg: {local_grazing:.4f}")
for period, pn, pg in zip(periods, wall_normal, wall_grazing):
    print(f"wall period {period:.0f} nm: p at 0 deg {pn:.4f}, at 80 deg {pg:.4f}")
print(f"Fermi radius -5 %: p at 0 deg {p_small_k:.2e}, at 80 deg {g_small_k:.3f}")
print(f"Fermi radius +5 %: p at 0 deg {p_large_k:.2e}, at 80 deg {g_large_k:.3f}")
print(f"film thickness: {film_nm:.0f} nm, hard-wall kz spacing: {mode_step:.3f} 1/nm")
print(f"p at 80 deg, kz half a spacing lower: {film_high:.3f}")
print(f"p at 80 deg, kz half a spacing higher: {film_low:.3f}")
print(f"thermal energy: {thermal_eV:.4f} eV")
print(f"change of p at 0 deg from Fermi-edge smearing alone: {100*(thermal_ratio-1):.3f} %")
print("done: every assertion held")
```

Output:

```
input lattice constant (rough): 0.36 nm
input work function (rough): 4.5 eV
input temperature: 300 K
input rms roughness: 0.10 nm
Fermi wavenumber: 13.64 1/nm
Fermi wavelength: 0.461 nm
Fermi energy: 7.09 eV
counted electrons / required electrons: 0.9993
normal wavenumber at 80 deg: 2.369 1/nm
cos^2(80 deg): 0.03015
exponent at 0 deg: 7.443
exponent at 80 deg: 0.2244
specularity at 0 deg: 5.852e-04
specularity at 30 deg: 0.0038
specularity at 60 deg: 0.1555
specularity at 70 deg: 0.4186
specularity at 80 deg: 0.7990
matched-wave average at 0 deg: 5.852e-04
matched-wave average at 80 deg: 0.7990
patches per random screen: 4096
screen specular power at 0 deg, sampled: 8.456e-04, expected: 8.292e-04
screen specular power at 80 deg, sampled: 7.989e-01, expected: 7.990e-01
rms roughness for p(0) = 0.001: 0.0963 nm = 0.963 angstrom
angle where p = 1/2: 72.2 deg
flux-weighted mean specularity: 0.1343
two-level heights, p at 0 deg: 0.839
two-level heights, p at 80 deg: 0.792
uniform heights, p at 0 deg: 0.0448
uniform heights, p at 80 deg: 0.795
sinusoidal wall amplitude: 0.1414 nm
sinusoidal wall, local phase, p at 0 deg: 0.1621
sinusoidal wall, local phase, p at 80 deg: 0.7937
wall period 200 nm: p at 0 deg 0.1621, at 80 deg 0.7942
wall period 20 nm: p at 0 deg 0.1621, at 80 deg 0.8365
wall period 4 nm: p at 0 deg 0.1623, at 80 deg 0.7467
Fermi radius -5 %: p at 0 deg 1.21e-03, at 80 deg 0.817
Fermi radius +5 %: p at 0 deg 2.73e-04, at 80 deg 0.781
film thickness: 10 nm, hard-wall kz spacing: 0.314 1/nm
p at 80 deg, kz half a spacing lower: 0.822
p at 80 deg, kz half a spacing higher: 0.775
thermal energy: 0.0259 eV
change of p at 0 deg from Fermi-edge smearing alone: 0.121 %
done: every assertion held
```
